# Lorenz Number of a Fermi Liquid with Local Self-Energy, Derived Twice

## Definitions and conventions

The electron charge is $-e$ with $e>0$, and $E$ is measured from the chemical potential $\mu$. Write $x=E/kT$ and $f(x)=1/(e^x+1)$, so that $-f'(x)=f(1-f)$. Sums over $k$ include spin, $V$ is the volume, and $v_k$ is the band velocity along the transport direction. The Lorenz number is

$$L=\frac{\kappa}{\sigma T},\qquad L_0=\frac{\pi^2}{3}\left(\frac{k}{e}\right)^2,$$

where $\kappa$ is the electronic thermal conductivity at zero electric current. $L_0$ is the value for a lifetime independent of energy.

The self-energy $\Sigma(E)$ is local, meaning independent of momentum, with

$$\Gamma(E)=-\mathrm{Im}\,\Sigma=a\left(E^2+\pi^2k^2T^2\right),\qquad \mathrm{Re}\,\Sigma(E)\simeq\mathrm{Re}\,\Sigma(0)-(1/Z-1)E .$$

Here $Z$ is the quasiparticle weight. Vertex corrections are neglected, $\Gamma$ and $kT/Z$ are small against the band Fermi energy, and impurities and lattice heat flow are at first absent. Under these conditions

$$L=(12-\pi^2)\left(\frac{k}{e}\right)^2\simeq0.648\,L_0 .$$

This number belongs to the stated approximation; it is not common to all Fermi liquids.

## First derivation: current correlations

**The energy current.** Take a lattice with hopping matrix $h_{ij}$ (its diagonal contains $-\mu$) and on-site repulsion $U\sum_i n_{i\uparrow}n_{i\downarrow}$. Half of each bond energy is placed at either end, which gives the energy polarization

$$P_E=\sum_{ij\sigma}\frac{x_i+x_j}{2}h_{ij}c^\dagger_{i\sigma}c_{j\sigma}+U\sum_i x_i n_{i\uparrow}n_{i\downarrow},$$

where $x_i$ is the position of site $i$. The energy current is $J_E=(i/\hbar)[H,P_E]$, and the velocity matrix is $v_{ij}=(i/\hbar)h_{ij}(x_j-x_i)$. The claim is

$$J_E=\frac12\sum_{ij\sigma}v_{ij}\left(c^\dagger_{i\sigma}[c_{j\sigma},H]+[H,c^\dagger_{i\sigma}]c_{j\sigma}\right).$$

For the hopping part, with $X$ the position matrix, $\frac12[h,Xh+hX]=\frac12([h,X]h+h[h,X])$. Both sides therefore have the matrix $\frac12(vh+hv)$.

For the interaction part, let $T_{ij}=h_{ij}c^\dagger_{i\sigma}c_{j\sigma}$, and let $\bar n_i$ be the density of opposite spin. Since $[c^\dagger_i,n_i]=-c^\dagger_i$ and $[c_j,n_j]=c_j$, the two commutators linear in $U$ add to

$$U\left[x_j\bar n_j-x_i\bar n_i-\frac{x_i+x_j}{2}(\bar n_j-\bar n_i)\right]T_{ij}=\frac U2(x_j-x_i)(\bar n_i+\bar n_j)T_{ij}.$$

The claimed form gives the same, because $[c_j,H]$ contains $U\bar n_jc_j$ and $[H,c_i^\dagger]$ contains $U\bar n_ic_i^\dagger$. In a test on a three-site chain the two sides agreed to rounding error. With an added intersite repulsion they differed by 29% of the norm of $J_E$, so the on-site form of the interaction matters.

Since $[c,H]=i\hbar\,\partial_tc$, the energy current is the ordinary current with a symmetrized time derivative.

**Factorization.** The Kubo formula in fluctuation form is

$$\mathrm{Re}\,\sigma(\Omega)=\frac{1-e^{-\hbar\Omega/kT}}{2\hbar\Omega V}\int dt\,e^{i\Omega t}\langle J(t)J(0)\rangle\;\xrightarrow{\Omega\to0}\;\frac{1}{2kTV}\int dt\,\langle J(t)J(0)\rangle .$$

Neglecting vertex corrections means replacing the connected four-operator average by a product:

$$\langle c_k^\dagger(t)c_k(0)\rangle\langle c_k(t)c_k^\dagger(0)\rangle=\int dE\,f(E/kT)A_k(E)e^{iEt/\hbar}\int dE'\,[1-f(E'/kT)]A_k(E')e^{-iE't/\hbar},$$

where $A_k$ is the spectral function. Each time derivative in $J_E$ brings down $E$ or $E'$, so each energy vertex gives $(E+E')/2$. The operators are not time-ordered, so no contact terms arise. The time integral gives $2\pi\hbar\,\delta(E-E')$, which turns $(E+E')/2$ into $E$. With $f(1-f)/kT=-\partial f/\partial E$, all coefficients follow from

$$K_n=\frac{\pi\hbar}{V}\sum_kv_k^2\int dE\left(-\frac{\partial f}{\partial E}\right)E^nA_k(E)^2 .$$

This expression was tested on a level coupled to a bath of 800 levels, where factorization holds because the Hamiltonian is quadratic. Explicit time evolution reproduced $n=0$ and $n=2$ to about one part in $10^8$.

**Transport coefficients.** The particle and heat currents are

$$j_N=-K_0e\mathcal E-K_1\frac{\nabla T}{T},\qquad j_Q=-K_1e\mathcal E-K_2\frac{\nabla T}{T}.$$

The electric current is $-ej_N$, so $\sigma=e^2K_0$. Setting $j_N=0$ gives $e\mathcal E=-(K_1/K_0)\nabla T/T$. Inserting this in $j_Q=-\kappa\nabla T$ gives

$$\kappa=\frac1T\left(K_2-\frac{K_1^2}{K_0}\right),\qquad S=\frac{\mathcal E}{\nabla T}=-\frac{K_1}{eTK_0}.$$

**The band integral.** Define $\Phi(\varepsilon)=V^{-1}\sum_kv_k^2\delta(\varepsilon-\varepsilon_k)$. The spectral function is a Lorentzian in $\varepsilon$ with half-width $\Gamma$, centred at $E+\mu-\mathrm{Re}\,\Sigma$. If $\Phi$ is nearly constant across it,

$$\int d\varepsilon\,A^2=\frac{\Gamma^2}{\pi^2}\int\frac{du}{(u^2+\Gamma^2)^2}=\frac{\Gamma^2}{\pi^2}\,\frac{\pi}{2\Gamma^3}=\frac1{2\pi\Gamma},\qquad K_n=\Phi\int dE\left(-\frac{\partial f}{\partial E}\right)E^n\frac{\hbar}{2\Gamma(E)} .$$

$\mathrm{Re}\,\Sigma$ merely moves the centre, so $Z$ drops out at leading order. $K_1$ vanishes because its integrand is odd. Hence

$$L=\left(\frac ke\right)^2\frac{I_2}{I_0},\qquad I_n=\int_{-\infty}^{\infty}dx\,\frac{(-f')x^n}{x^2+\pi^2}.$$

Writing $x^2=(x^2+\pi^2)-\pi^2$ and using $\int(-f')dx=1$ gives $I_2=1-\pi^2I_0$. For $I_0$, use

$$\frac1{x^2+\pi^2}=\frac1\pi\int_0^\infty dt\,e^{-\pi t}\cos xt,\qquad\int dx\,(-f')\cos xt=\frac{\pi t}{\sinh\pi t}.$$

The second is the standard Fourier transform of $1/[4\cosh^2(x/2)]$. With $u=\pi t$ and $1/\sinh u=2\sum_{m\ge0}e^{-(2m+1)u}$,

$$I_0=\frac1{\pi^2}\int_0^\infty\frac{u\,e^{-u}}{\sinh u}du=\frac2{\pi^2}\sum_{n\ge1}\int_0^\infty u\,e^{-2nu}du=\frac1{2\pi^2}\sum_{n\ge1}\frac1{n^2}=\frac1{12}.$$

Therefore $I_2/I_0=12-\pi^2$, and

$$\sigma=\frac{e^2\Phi\hbar}{2a(kT)^2}I_0=\frac{e^2\Phi\hbar}{24a(kT)^2}.$$

The physical reason for $L<L_0$ is the weight $x^2$ in the heat current. It favours electrons away from the Fermi level, whose lifetimes are shorter.

## Second derivation: colliding quasiparticles

**Linearized collisions.** Now take sharp quasiparticles of energy $E_k=Z(\varepsilon_k-\varepsilon_F)$ and velocity $Zv_k$. Set $\delta f=f(1-f)\varphi$, so $\varphi$ is the change of $\ln[f/(1-f)]$. For a collision $1+2\to3+4$, the forward rate divided by the reverse rate is $e^{\varphi_1+\varphi_2-\varphi_3-\varphi_4}$, by energy conservation. To first order the net loss is

$$f_1f_2(1-f_3)(1-f_4)(\varphi_1+\varphi_2-\varphi_3-\varphi_4).$$

**The rate.** For a constant matrix element with unrestricted momenta, the total relaxation rate of electron 1 is $\nu R(x)$, with

$$R(x)=\int dx_3dx_4\left[f_2(1-f_3)(1-f_4)+(1-f_2)f_3f_4\right],\quad x_2=x_3+x_4-x .$$

An identity is needed. Since $f(u+w)[1-f(u)]=e^{-w}f(u)[1-f(u+w)]$,

$$\int du\,f(u)[1-f(u+w)]=\int du\,\frac{f(u)-f(u+w)}{1-e^{-w}}=\frac{w}{1-e^{-w}} .$$

Let $w=x_3+x_4$ and $n(w)=1/(e^w-1)$. With $1-f(x_3)=f(-x_3)$, the identity gives $w(1+n)$ for the integral of $(1-f_3)(1-f_4)$ at fixed $w$. The integral of $f_3f_4$ is $e^{-w}$ times this, or $wn$. Thus

$$R(x)=\int dw\,w\left[n(w)+f(w-x)\right],\qquad R'(x)=\int dw\,w\,[-f'(w-x)]=x .$$

At $x=0$ the integrand is even, so $R(0)=2(\pi^2/6+\pi^2/12)=\pi^2/2$. Therefore $R=(x^2+\pi^2)/2$: the form assumed for $\Gamma$ is here a result of phase space. The quasiparticle pole has imaginary part $-Z\Gamma$, so its probability decays at the rate $2Z\Gamma/\hbar=\nu R$, which fixes $\nu=4Za(kT)^2/\hbar$.

**Solution.** The drift terms of the Boltzmann equation, divided by $f_1(1-f_1)$, give

$$Zv_k\left(\frac{e\mathcal E}{kT}+x\frac{\nabla T}{T}\right)=-\nu R\varphi_1-(\text{terms in }\varphi_2,\varphi_3,\varphi_4).$$

In the local approximation the other three momenta are summed independently. Their velocities average to zero and the last terms vanish. Then $\varphi_1$ follows by division. The velocity sum is $V^{-1}\sum_k(Zv_k)^2\delta(E-E_k)=Z\Phi$, since the squared velocity gives $Z^2$ and the density of states $1/Z$. The currents become

$$\sigma=e^2Z\Phi\int dx\frac{-f'}{\nu R},\qquad\kappa=k^2T\,Z\Phi\int dx\frac{(-f')x^2}{\nu R}.$$

The factors of $Z$ cancel against $\nu$, and $L=(k/e)^2I_2/I_0$ again.

**The integral by residues.** Differentiating the partial fractions of $\frac12\tanh(x/2)$ gives $-f'=-\sum_m(x-i\omega_m)^{-2}$, with $\omega_m=(2m+1)\pi$ over all integers $m$. For $\omega_m>0$, close the contour in the lower half-plane, where the enclosed pole is $x=-i\pi$. The factor $-2\pi i$ times the residue $1/(-2\pi i)$ of $1/(x^2+\pi^2)$ is 1, so the term equals $1/(\pi+\omega_m)^2$. Negative $\omega_m$ contribute equally:

$$I_0=2\sum_{m\ge0}\frac1{\pi^2(2m+2)^2}=\frac1{2\pi^2}\,\frac{\pi^2}{6}=\frac1{12}.$$

**Impurities.** Add an energy-independent $\Gamma_0=r\,a\pi^2k^2T^2$. The pole moves to $-i\pi s$ with $s=\sqrt{1+r}$, and the same steps give

$$I_0(r)=\frac2s\sum_{m\ge0}\frac1{\pi^2(s+2m+1)^2}=\frac{\psi_1\!\left(\frac{1+s}2\right)}{2\pi^2s},\qquad L=\left(\frac ke\right)^2\left[\frac1{I_0(r)}-\pi^2s^2\right],$$

where $\psi_1(z)=\sum_{m\ge0}(z+m)^{-2}$. For $r\to\infty$ the lifetime is constant over the thermal window and $L\to L_0$.

## What each derivation assumes

The first derivation takes $\Gamma(E)$ as given and does not need sharp quasiparticles: $\Gamma$ must be small against the band energy, while $Z\Gamma$ need not be small against $kT$. Its strong assumption is factorization. If the irreducible vertex is local, factorization is justified for these currents, because the inserted sum contains one factor $v_k$, odd in $k$, and vanishes. A local self-energy by itself does not guarantee a local vertex.

The second derivation needs $Z\Gamma\ll kT$, but it obtains the energy dependence of the rate and shows what was discarded. Let $c_2,c_3,c_4$ be the mean direction cosines of the partner and the two outgoing electrons relative to electron 1, taken as independent of energy in an isotropic system. Put $\varphi=-Zv_k\psi(x)$ and drop constant factors. The equation becomes

$$R\psi-\lambda\int K(x,y)\psi(y)dy=1\ \text{(charge)}\quad\text{or}\quad x\ \text{(heat)}.$$

Fixing $x_3=y$ and using the identity above with $w=x-y$,

$$K=\frac{1-f(y)}{1-f(x)}\,\frac{w}{1-e^{-w}}=\frac{\cosh(x/2)}{\cosh(y/2)}\,\frac{w/2}{\sinh(w/2)} .$$

The partner enters with $K(x,-y)$, because an occupied state at $y$ has the weight of an empty one at $-y$. Hence $\lambda=c_3+c_4-c_2$ for the even charge solution and $\lambda=c_3+c_4+c_2$ for the odd heat solution.

If collisions conserve total momentum and velocity is proportional to momentum, then $1+c_2=c_3+c_4$, so $\lambda=1$ for charge. Counting events gives $\int K\,dy=R$, so a constant $\psi$ does not decay and $\sigma$ diverges. For heat, averaging $x=x_3+x_4-x_2$ gives $\int K\,y\,dy=xR/3$: the function $\psi=x$ is fed back with a third of the strength. At equal $\lambda>0$, as when $c_2=0$, retained momentum therefore helps charge more than heat and lowers $L$.

## A clean correlated metal at 10 K

The parameters are round values in the rough regime of a clean ruthenate such as Sr₂RuO₄: carrier density $10^{28}$ m⁻³, free-electron band mass, $Z=0.2$ and $a=60$ eV⁻¹. An isotropic parabolic band replaces the real one, with $\Phi=n/m$ and Fermi energy 1.69 eV.

At 10 K, $kT=0.862$ meV. The transport time that goes with the band mass, the thermal mean of $\hbar/2\Gamma$, is $\hbar/[24a(kT)^2]$. Its denominator is $24\times60\times0.862^2\times10^{-3}=1.07$ meV, giving 0.616 ps. The mean quasiparticle lifetime, from $\hbar/2Z\Gamma$, is five times longer. The resistivity is 0.577 µΩ cm, or 5.77 nΩ cm/K² times $T^2$. With $L=1.582\times10^{-8}$ V²/K²,

$$\kappa=L\sigma T=\frac{1.582\times10^{-8}\times10}{5.765\times10^{-9}}=27.4\ \mathrm{W/(m\,K)},$$

against 42.4 W/(m K) if $L$ were $L_0$. The quasiparticle condition holds moderately: $Z\Gamma(0)=0.088$ meV is a tenth of $kT$, but the heat is carried at $|x|\approx2.6$, and averaged with the heat-current weight $Z\Gamma$ is $0.19\,kT$ at 10 K and $0.38\,kT$ at 20 K. The first derivation does not need this condition.

**Finite band energy.** The full double integral, with $\Phi\propto\varepsilon^{3/2}$ and fixed chemical potential, gives $L/L_0=0.64755$ against 0.64756 from the formula. The thermopower is −0.70 µV/K for $Z=0.2$ and −0.14 µV/K for $Z=1$. The factor of five follows from expanding $\Phi(\varepsilon_F+E/Z)$, whose linear term is proportional to $1/Z$. So $Z$ cancels in $L$ at leading order, but not in $S$. These values of $S$ also require $\Gamma(E)$ to be exactly even in $E$. An extra factor $1+E/(Z\varepsilon_F)$ in $\Gamma$ would change −0.70 to −0.23 µV/K while leaving $L/L_0$ at 0.648, so they are not predictions for a real metal. The band shape matters too. A tight-binding band like the γ sheet of Sr₂RuO₄ ($t=0.4$ eV, $t'/t=0.39$ to 0.42, 4/3 electrons per site, $Z=0.2$) lies 6 to 11 meV below its van Hove point on the quasiparticle scale. It gives $L/L_0=0.645$ to 0.646 at 10 K and about 0.64 at 20 K, with $S$ near +3 µV/K at 10 K, opposite in sign to the parabolic value. If the rate bends as $1/[1+(E/E_c)^2]$ with $E_c=83$ meV, the energy at which the unbent $Z\Gamma$ would reach $E$, the ratio is still 0.648 to three figures. This depends on $E_c$ being large against $kT$: at 10 K, $E_c=20$ meV gives 0.655 and $E_c=10$ meV gives 0.68, and at 20 K they give 0.68 and 0.77. The $T^2$ regime of Sr₂RuO₄ ends at roughly 25 K, so a lower scale is not excluded, and values at 20 K are near the edge of the regime.

**Impurities.** A residual resistivity of 0.1 µΩ cm means $r=0.21$ at 10 K and raises $L/L_0$ to 0.677. Since $r\propto T^{-2}$, the ratio is 0.88 at 2 K, 0.74 at 5 K and 0.656 at 20 K.

**Phonons.** A Debye estimate with rough inputs (400 K, 4000 m/s, $7\times10^{28}$ atoms per m³, mean free path 0.1 µm) gives 0.47 W/(m K). This is 2% of the electronic 24.3 W/(m K) with impurities, and the apparent ratio becomes 0.690. The estimate is proportional to the path, so 1 µm would make it about 19%. The inputs are also not tied to each other: this sound velocity and atom density would by themselves give a Debye temperature of 491 K and about half the phonon conductivity.

**Retained momentum.** Take $c_2=0$ and $c_3+c_4=p$, without impurities or phonons. For $p=0.25$, $\sigma$ rises by 31% and $\kappa$ by 7.5%, so $L/L_0=0.53$. For $p=0.5$ the ratio is 0.39. The direction of the change depends on $c_2$: with $c_3+c_4=0.5$, $c_2=0.3$ gives 0.68 and $c_2=0.5$ gives 0.91, both above 0.648.

The real material is layered, with several Fermi-surface sheets. Velocity anisotropy cancels in $L$ as long as $\Gamma$ is the same everywhere on the Fermi surface, because it enters through $\Phi$ alone. Without impurities or vertex corrections, a coefficient $a$ that varies over the surface cancels too, since every point then has the same ratio $I_2/I_0$. If the energy dependence of $\Gamma$ differs from place to place, as when impurities are present and $r$ varies, the cancellation fails. That effect is not estimated here; nor is the value of $p$ known from this model. Impurities move $L$ toward $L_0$, which raises the ratio when the clean value is below one, and lattice heat flow raises the apparent ratio. Retained momentum, in the case computed above, lowers it, and so does inelastic scattering of electrons by phonons at low temperature, which is left out here. A measured value near 0.65 would therefore not by itself establish that vertex corrections are absent. The numerical output lists the input values of the parabolic-band example.

## Calculated quantities

```
energy-current mismatch, on-site U: 2.2e-16 (relative)
energy-current mismatch, intersite V: 0.288
Kubo time test, charge error: 3.1e-09 (relative)
Kubo time test, energy error: 1.1e-08 (relative)
I0 by quadrature: 0.08333333   1/12: 0.08333333
I2 by quadrature: 0.17753297
I2/I0: 2.130396   12 - pi^2: 2.130396
L0: 2.4430e-08 V^2/K^2
Fermi-liquid L: 1.5820e-08 V^2/K^2
L/L0: 0.6476
temperature: 10 K   kT: 0.8617 meV
carrier density: 1.0e+28 1/m^3   band mass: 1 m_e
rate coefficient a: 60 1/eV   Z: 0.2
band Fermi energy: 1.693 eV
Gamma at E=0: 0.4397 meV
Z*Gamma at E=0: 0.0879 meV
mean lifetime: 0.6155 ps
resistivity: 0.5765 uOhm cm
T^2 coefficient: 5.765 nOhm cm/K^2
electronic kappa: 27.44 W/(m K)
kappa if L were L0: 42.38 W/(m K)
full Kubo L/L0, Z=0.2: 0.647553   formula: 0.647563
full Kubo L/L0, Z=1: 0.647562
full Kubo sigma/formula, Z=0.2: 1.000005
full Kubo sigma/formula, Z=1: 1.000000
thermopower, Z=0.2: -0.7010 uV/K   Z=1: -0.1402 uV/K
residual resistivity: 0.10 uOhm cm
impurity Gamma: 0.0927 meV   r at 10 K: 0.2109
L/L0 with impurities at 2 K: 0.8812
L/L0 with impurities at 5 K: 0.7393
L/L0 with impurities at 10 K: 0.6772
L/L0 with impurities at 20 K: 0.6556
resistivity with impurities, 10 K: 0.6812 uOhm cm
electronic kappa with impurities: 24.29 W/(m K)
energy where Z*Gamma = E: 83.3 meV
L/L0 with rate bending at that energy: 0.6480
Debye temperature: 400 K   sound: 4000 m/s
atom density: 7.0e+28 1/m^3   phonon path: 0.1 um
lattice heat capacity: 3530 J/(m^3 K)
phonon kappa: 0.471 W/(m K)
apparent L/L0, impurities and phonons: 0.6903
momentum kept p=0.25: sigma x1.3069, kappa x1.0751, L/L0 0.5327
momentum kept p=0.50: sigma x1.9179, kappa x1.1646, L/L0 0.3932
```
